# Chain-of-spheres seminumerical exchange: derivation, cost and overlap fitting: verification in Python

```python
# Seminumerical chain-of-spheres exchange (COSX) and overlap fitting, atomic units.
# K[m,n] = sum P[l,s] (ml|ns), E_x = -Tr(PK)/4. Grid r_g, weights w_g >= 0.
# X[m,g] = sqrt(w_g) chi_m(r_g), A[n,s](g) = int chi_n chi_s/|r-r_g|, F = P X,
# G[n,g] = sum_s A[n,s](g) F[s,g], Kt = X G^T, St = X X^T, Q = S St^-1, Kfit = Q Kt.
# Under test: Kt -> K; screened integral count ~N for gapped P, ~N^2 for gapless P;
# Q Kt = least-squares fit plus analytic projection, exact for in-span functions
# (kernel erf(w r)/r, w -> 0), yet not always better; derivatives of grid energies.
import numpy as np
from scipy.special import erf, roots_laguerre
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, dft, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
nrm = np.linalg.norm
sym = lambda M: 0.5*(M + M.T)
def inv_sqrt(S):
    e, U = np.linalg.eigh(S)
    return (U/np.sqrt(e)) @ U.T

# ---------- model chain of normalized s Gaussians on the z axis ----------
alpha, d, tau = 1.0, 2.0, 1e-7
p = 2*alpha
def coul(mu, R):
    small = R < 1e-12
    Rs = np.where(small, 1.0, R)
    return np.where(small, 2*np.sqrt(mu/np.pi), erf(np.sqrt(mu)*Rs)/Rs)
def chain(N):
    Z = d*np.arange(N)
    return Z, np.exp(-0.5*alpha*(Z[:, None] - Z)**2)
def density(N, t2):
    H = np.diag(-np.where(np.arange(N-1) % 2 == 0, 1.0, t2), 1)
    C = np.linalg.eigh(H + H.T)[1][:, :N//2]
    L = inv_sqrt(chain(N)[1])
    return L @ (2*C @ C.T) @ L
def axial_grid(zs, h, nl):
    t, wt = roots_laguerre(nl)
    return (np.repeat(zs, nl), np.tile(t/p, len(zs)),
            np.tile(h*np.pi/p*wt*np.exp(t), len(zs)))
def xmat(Z, grid):
    z, r2, w = grid
    return np.sqrt(w)*(p/np.pi)**0.75*np.exp(-alpha*((z - Z[:, None])**2 + r2))
def k_exact(N, Ds, om=np.inf):
    Z, S = chain(N)
    a, b = np.nonzero(S > 1e-13)
    c, s = 0.5*(Z[a] + Z[b]), S[a, b]
    E = np.outer(s, s)*coul(1/(2/p + 1/om**2), abs(c[:, None] - c))
    st = np.searchsorted(a, np.arange(N))
    return [np.add.reduceat(np.add.reduceat(E*D[np.ix_(b, b)], st, 0), st, 1) for D in Ds]
def amat(N, grid, om=np.inf):
    Z, S = chain(N)
    c = 0.5*(Z[:, None] + Z)
    R = np.sqrt((grid[0] - c[:, :, None])**2 + grid[1])
    return S[:, :, None]*coul(1/(1/p + 1/om**2), R)
def k_grid(X, A, D):
    return X @ np.einsum('nsg,sg->ng', A, D.T @ X).T
def k_screened(N, P):
    Z, S = chain(N)
    nu, sg = np.nonzero(S > 1e-13)
    c, s = 0.5*(Z[nu] + Z[sg]), S[nu, sg]
    bound = 2*np.sqrt(p/np.pi)*s
    K, count, npts = np.zeros((N, N)), 0, 0
    for cell in range(-2, N + 2):
        grid = axial_grid(d*cell + 0.4*np.arange(-2, 3), 0.4, 10)
        X = xmat(Z, grid)
        npts += X.shape[1]
        lam = np.nonzero(X.max(1) > tau)[0]
        F = P[:, lam] @ X[lam]
        k = np.nonzero(X.max()*abs(F).max(1)[sg]*bound > tau)[0]
        if k.size == 0:
            continue
        A = s[k, None]*coul(p, np.sqrt((grid[0] - c[k, None])**2 + grid[1]))
        assert np.all(A <= bound[k, None]*(1 + 1e-12))
        rows, st = np.unique(nu[k], return_index=True)
        K[np.ix_(lam, rows)] += X[lam] @ np.add.reduceat(A*F[sg[k]], st, 0).T
        count += A.size
    return K, count, npts

# closed forms against libcint (the atom label only carries the Gaussian centres)
N = 8
Z, S = chain(N)
P = density(N, 0.25)
grid = axial_grid(np.arange(-5.7, 20, 0.9), 0.9, 3)
car = gto.M(atom=[('H', (0, 0, z)) for z in Z], unit='Bohr',
            basis={'H': [[0, [alpha, 1.0]]]}, verbose=0)
xyz = np.column_stack([np.sqrt(grid[1]), 0*grid[0], grid[0]])
assert abs(car.intor('int1e_grids', grids=xyz).transpose(1, 2, 0) - amat(N, grid)).max() < 1e-10
assert abs(np.einsum('mlns,ls->mn', car.intor('int2e'), P) - k_exact(N, [P])[0]).max() < 1e-10
with car.with_range_coulomb(0.3):
    ref = np.einsum('mlns,ls->mn', car.intor('int2e'), P)
assert abs(ref - k_exact(N, [P], 0.3)[0]).max() < 1e-10
print(f"chain: alpha {alpha} bohr^-2, spacing {d} bohr, tau {tau:.0e} Eh, S_nn {S[0,1]:.5f}")

# cost scaling from integrals actually evaluated
counts = {0.25: [], 1.0: []}
for n in (40, 80, 160, 320):
    Ps = [density(n, t) for t in counts]
    for t, Pn, Kn in zip(counts, Ps, k_exact(n, Ps)):
        Ks, cnt, npts = k_screened(n, Pn)
        err = abs(Ks - Kn).max()
        assert err < 1e-5
        counts[t].append(cnt)
        print(f"t2/t1 {t:4.2f} N {n:3d} M {npts:5d} integrals {cnt:8d} per point {cnt/npts:7.1f} max|dK| {err:.1e} Eh")
slope = {t: np.diff(np.log2(v)) for t, v in counts.items()}
for t in slope:
    print(f"t2/t1 {t:4.2f} local exponents", " ".join(f"{x:.3f}" for x in slope[t]))
assert slope[0.25][-1] < 1.2 and slope[1.0][-1] > 1.7

# long-range kernel limit on a coarse grid
X = xmat(Z, grid)
St = X @ X.T
Q = S @ np.linalg.inv(St)
print(f"coarse chain N {N}, h 0.9 bohr, 3 radial points: max|St-S| {abs(St-S).max():.3e}")
fit = []
for om in (0.01, 0.005):
    K, Kt = k_exact(N, [P], om)[0], k_grid(X, amat(N, grid, om), P)
    pred = 2*om/np.sqrt(np.pi)*(St - S) @ P @ S
    assert nrm(Kt - K - pred) < 1e-2*nrm(pred)
    fit.append(nrm(Q @ Kt - K)/nrm(K))
    print(f"omega {om} bohr^-1: rel err plain {nrm(Kt-K)/nrm(K):.4e} limit {nrm(pred)/nrm(K):.4e} fitted {fit[-1]:.4e}")
print(f"fitted error ratio on halving omega {fit[0]/fit[1]:.4f}")
assert abs(fit[0]/fit[1] - 4) < 0.2

# energy derivatives by central differences (exact for a quadratic form)
A = amat(N, grid)
dP = sym(np.random.default_rng(1).normal(size=(N, N)))
dP /= nrm(dP)
def slope_fd(W, eps=1e-3):
    E = lambda D: -0.25*np.sum(D*(W @ k_grid(X, A, D)))
    return (E(P + eps*dP) - E(P - eps*dP))/(2*eps)
Kt = k_grid(X, A, P)
fd0, fd1 = slope_fd(np.eye(N)), slope_fd(Q)
an0 = -0.5*np.sum(dP*sym(Kt))
an1 = -0.25*np.sum(dP*(Q @ Kt + k_grid(X, A, Q.T @ P)))
naive = -0.5*np.sum(dP*sym(Q @ Kt))
assert abs(fd0 - an0) < 1e-9 and abs(fd1 - an1) < 1e-9 and abs(fd1 - naive) > 1e-6
print(f"dE plain: difference {fd0:.9f} Eh, formula {an0:.9f} Eh")
print(f"dE fitted: difference {fd1:.9f} Eh, formula {an1:.9f} Eh, sym(QK) {naive:.9f} Eh")

# counterexample: one function, grid shifted until the plain error vanishes
P1 = np.array([[2.0]])
K1 = k_exact(1, [P1])[0][0, 0]
def one(z0):
    g = axial_grid(z0 + np.arange(-7.0, 8.0), 1.0, 3)
    x = xmat(np.zeros(1), g)
    return k_grid(x, amat(1, g), P1)[0, 0], (x @ x.T)[0, 0]
z0 = brentq(lambda z: one(z)[0] - K1, 0.0, 0.5, xtol=1e-14)
k1, s1 = one(z0)
assert abs(k1/K1 - 1) < 1e-10 and abs(k1/s1/K1 - 1) > 5e-5
print(f"one function, h 1 bohr: K {K1:.6f} Eh, shift {z0:.5f} bohr, St {s1:.7f}")
print(f"  rel err plain {k1/K1-1:.1e}, fitted {k1/s1/K1-1:.3e}")

# ---------- Au2, RHF, LANL2DZ basis and ECP ----------
Rb = 2.5
mol = gto.M(atom=f'Au 0 0 0; Au 0 0 {Rb}', basis='lanl2dz', ecp='lanl2dz', verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-10
mf._eri = mol.intor('int2e', aosym='s8')
mf.kernel()
assert mf.converged
P, S, n = mf.make_rdm1(), mol.intor('int1e_ovlp'), mol.nao
K = scf.hf.dot_eri_dm(mf._eri, P, hermi=1)[1]
L = inv_sqrt(S)
lo = lambda M: nrm(L @ M @ L)
Ex = -0.25*np.sum(P*K)
no = mol.nelectron//2
print(f"Au2 R {Rb} angstrom, N {n}, electrons {mol.nelectron}, E_RHF {mf.e_tot:.6f} Eh")
print(f"gap {mf.mo_energy[no]-mf.mo_energy[no-1]:.4f} Eh, E_x {Ex:.6f} Eh, |K| {lo(K):.4f} Eh")
errs = []
for nr, na in ((20, 50), (30, 110), (40, 194)):
    g = dft.gen_grid.Grids(mol)
    g.atom_grid, g.prune = (nr, na), None
    g.build()
    assert g.weights.min() > -1e-10
    xyz, w = g.coords[g.weights > 0], g.weights[g.weights > 0]
    X = (np.sqrt(w)[:, None]*mol.eval_gto('GTOval', xyz)).T
    F = P @ X
    G = np.empty_like(X)
    for i in range(0, len(w), 2000):
        A = mol.intor('int1e_grids', hermi=1, grids=xyz[i:i+2000])
        G[:, i:i+2000] = np.einsum('gns,sg->ng', A, F[:, i:i+2000])
    St, Kt = X @ X.T, X @ G.T
    Kf = S @ np.linalg.solve(St, Kt)
    assert abs(S @ np.linalg.lstsq(X.T, G.T, rcond=None)[0] - Kf).max() < 1e-8
    coef = np.linalg.solve(S, K)
    res = G.T - X.T @ coef
    span, Rm = lo((St - S) @ coef), lo(X @ res)
    e0, e1 = lo(sym(Kt) - K), lo(sym(Kf) - K)
    d0, d1 = -0.25*np.sum(P*(Kt - K)), -0.25*np.sum(P*(Kf - K))
    assert e1 < e0 and Rm < span
    errs.append((e0, e1, d0, d1))
    print(f"grid ({nr},{na}) M {len(w)}, integrals {len(w)*n*(n+1)//2}, Tr(P St) {np.sum(P*St):.6f}")
    print(f"  |St-S| {lo(St-S):.3e}; in-span term {span:.3e} Eh, residual term {Rm:.3e} Eh")
    print(f"  |dK| sym plain {e0:.3e} Eh, fitted {e1:.3e} Eh, gain {e0/e1:.2f}")
    print(f"  antisym plain {lo(Kt-sym(Kt)):.3e} Eh, fitted {lo(Kf-sym(Kf)):.3e} Eh; |r|/|g| {nrm(res@L)/nrm(G.T@L):.4f}")
    print(f"  dE_x plain {1e3*d0:.4f} mEh ({1e3*EV*d0:.2f} meV), fitted {1e3*d1:.4f} mEh ({1e3*EV*d1:.2f} meV)")
errs = np.array(errs)
assert np.all(np.diff(errs[:, :2], axis=0) < 0) and np.all(errs[2, :2] < errs[0, :2]/10)
assert np.all(abs(errs[2, 2:]) < 1e-4*abs(Ex))
print("done: every assertion held")
```

Output:

```
chain: alpha 1.0 bohr^-2, spacing 2.0 bohr, tau 1e-07 Eh, S_nn 0.13534
t2/t1 0.25 N  40 M  2200 integrals   197100 per point    89.6 max|dK| 3.5e-08 Eh
t2/t1 1.00 N  40 M  2200 integrals   395200 per point   179.6 max|dK| 1.5e-08 Eh
t2/t1 0.25 N  80 M  4200 integrals   433100 per point   103.1 max|dK| 3.5e-08 Eh
t2/t1 1.00 N  80 M  4200 integrals  1533500 per point   365.1 max|dK| 1.5e-08 Eh
t2/t1 0.25 N 160 M  8200 integrals   905100 per point   110.4 max|dK| 3.5e-08 Eh
t2/t1 1.00 N 160 M  8200 integrals  5937100 per point   724.0 max|dK| 1.5e-08 Eh
t2/t1 0.25 N 320 M 16200 integrals  1849100 per point   114.1 max|dK| 3.5e-08 Eh
t2/t1 1.00 N 320 M 16200 integrals 22982200 per point  1418.7 max|dK| 1.5e-08 Eh
t2/t1 0.25 local exponents 1.136 1.063 1.031
t2/t1 1.00 local exponents 1.956 1.953 1.953
coarse chain N 8, h 0.9 bohr, 3 radial points: max|St-S| 4.520e-03
omega 0.01 bohr^-1: rel err plain 3.0571e-03 limit 3.0572e-03 fitted 5.5374e-07
omega 0.005 bohr^-1: rel err plain 3.0569e-03 limit 3.0569e-03 fitted 1.3846e-07
fitted error ratio on halving omega 3.9992
dE plain: difference 0.343947693 Eh, formula 0.343947693 Eh
dE fitted: difference 0.342478575 Eh, formula 0.342478575 Eh, sym(QK) 0.342477275 Eh
one function, h 1 bohr: K 2.256758 Eh, shift 0.24882 bohr, St 1.0001070
  rel err plain 2.2e-16, fitted -1.070e-04
Au2 R 2.5 angstrom, N 44, electrons 38, E_RHF -269.085112 Eh
gap 0.2792 Eh, E_x -23.773601 Eh, |K| 11.7409 Eh
grid (20,50) M 1988, integrals 1968120, Tr(P St) 37.989565
  |St-S| 3.307e-02; in-span term 2.124e-02 Eh, residual term 1.452e-02 Eh
  |dK| sym plain 1.456e-02 Eh, fitted 1.226e-02 Eh, gain 1.19
  antisym plain 2.528e-03 Eh, fitted 7.593e-03 Eh; |r|/|g| 0.1756
  dE_x plain 6.1724 mEh (167.96 meV), fitted -0.1869 mEh (-5.09 meV)
grid (30,110) M 6582, integrals 6516180, Tr(P St) 38.001397
  |St-S| 1.895e-03; in-span term 2.343e-03 Eh, residual term 1.540e-03 Eh
  |dK| sym plain 3.030e-03 Eh, fitted 1.407e-03 Eh, gain 2.15
  antisym plain 4.202e-04 Eh, fitted 6.259e-04 Eh; |r|/|g| 0.1751
  dE_x plain -0.7505 mEh (-20.42 meV), fitted 0.1683 mEh (4.58 meV)
grid (40,194) M 15498, integrals 15343020, Tr(P St) 37.999955
  |St-S| 1.579e-04; in-span term 3.411e-04 Eh, residual term 1.815e-04 Eh
  |dK| sym plain 2.789e-04 Eh, fitted 1.772e-04 Eh, gain 1.57
  antisym plain 6.635e-05 Eh, fitted 3.950e-05 Eh; |r|/|g| 0.1751
  dE_x plain 0.0372 mEh (1.01 meV), fitted -0.0043 mEh (-0.12 meV)
done: every assertion held
```
